\section*{Normal Electric Field Across the Wall of a Narrow Slot Waveguide}

\section{What symmetry and scaling allow}

A slot waveguide has two rails of high permittivity separated by a slot of low permittivity. Let $\varepsilon_H$ and $\varepsilon_S$ be the relative permittivities of rail and slot. We compare the electric field at two points facing each other across a flat wall, in the limit where both approach the wall.

Suppose that in this limit the rail-side field determines the slot-side field. Maxwell's equations are linear, so the relation between the two is linear. A flat wall between isotropic media is unchanged by rotations about its normal and by mirrors containing the normal. The linear relation must share this symmetry, so it multiplies the normal component by one factor, $f_n$, and both tangential components by another, $f_t$.

These factors are dimensionless. Measured in units of the distance between the two points, the slot width and the wavelength both grow without bound as that distance goes to zero. What remains is a single flat wall between two half-spaces. We take the factors to be those of this limiting problem, which contains neither length. Moreover, the wave equation
\begin{equation}
\nabla\times\nabla\times\mathbf E=\frac{\omega^2}{c^2}\,\varepsilon\,\mathbf E
\end{equation}
is unchanged when every $\varepsilon$ is multiplied by $s$ and $\omega$ by $s^{-1/2}$. Since $\omega$ has dropped out, the factors depend on $\rho=\varepsilon_H/\varepsilon_S$ alone.

Now insert a layer of intermediate permittivity and let its thickness vanish. Two jumps in succession must equal the single jump, so $f(\rho_1\rho_2)=f(\rho_1)f(\rho_2)$. The continuous positive solutions are powers:
\begin{equation}
f_n=\rho^{\,p_n},\qquad f_t=\rho^{\,p_t}.
\end{equation}
Maxwell's equations fix the exponents: $p_n=1$ and $p_t=0$.

\section{Assumptions and theorem}

The media are linear, isotropic and non-magnetic. Fields vary as $e^{-i\omega t}$ with $\omega\neq0$. The wall is flat near the point considered, and the fields stay finite there. No separate sheet of charge lies on the wall; mobile carriers in the bulk are counted in $\varepsilon$.

For statements about a whole mode we use the slab model. The rails are infinitely high, the walls are normal to $x$, the slot is $|x|<a$, each rail has width $w$, and the cladding has the slot permittivity. Fields vary as $e^{i\beta z-i\omega t}$, with $k_0=\omega/c$ and $\beta=n_{\rm eff}k_0$. Permittivities are real in this model.

\paragraph{Theorem.}
(i) At the wall the normal fields satisfy
\begin{equation}
\boxed{\frac{E_n^{\rm slot}}{E_n^{\rm rail}}=\frac{\varepsilon_H}{\varepsilon_S}=\left(\frac{n_H}{n_S}\right)^2\equiv r}
\label{main}
\end{equation}
whatever the slot width.

(ii) Let $t=|\mathbf E_t|/|E_n|$ be the ratio of tangential to normal amplitude on the slot side. For real permittivities the ratio of total rms fields, slot over rail, is
\begin{equation}
R=r\sqrt{\frac{1+t^2}{1+r^2t^2}} .
\label{R}
\end{equation}

(iii) For the fundamental slab mode polarized across the slot, $R\to r$ as $a\to0$ at fixed $w$ and $k_0$.

Part (i) concerns one component. Part (iii) gives one limit in which the same ratio describes the whole field: a narrow slot between rails of fixed width.

\section{The two boundary conditions}

\paragraph{Lemma 1.} The normal component of $\mathbf D=\varepsilon_0\varepsilon\mathbf E$ is continuous at the wall.

\emph{Proof.} Amp\`ere's law reads $\nabla\times\mathbf H=-i\omega\mathbf D$. The divergence of a curl is zero and $\omega\ne0$, so $\nabla\cdot\mathbf D=0$. Place a flat box across the wall, with faces of area $A$ parallel to it, perimeter $L$ and thickness $\delta$. Let $\mathbf n$ point from slot to rail. The total outward flux vanishes:
\begin{equation}
A\left(D_n^{\rm rail}-D_n^{\rm slot}\right)+\Phi_{\rm side}=0,
\qquad |\Phi_{\rm side}|\le L\,\delta\,\max|\mathbf D| .
\end{equation}
The minus sign appears because the outward normal of the slot-side face is $-\mathbf n$. The face is taken small enough for $D_n$ to be uniform over it. As $\delta\to0$ the side flux vanishes, leaving $D_n^{\rm slot}=D_n^{\rm rail}$. $\square$

\paragraph{Lemma 2.} The tangential components of $\mathbf E$ are continuous at the wall.

\emph{Proof.} Faraday's law is $\nabla\times\mathbf E=i\omega\mathbf B$. Take a rectangular loop with two sides of length $\ell$ parallel to the wall, one in each medium, joined by two sides of length $\delta$. The magnetic flux through it is at most $\ell\delta\max|\mathbf B|$, and the short sides contribute at most $2\delta\max|\mathbf E|$. Both vanish with $\delta$, so the two long sides cancel and $E_t^{\rm slot}=E_t^{\rm rail}$. $\square$

\paragraph{Proof of (i).} Lemma 1 gives
\begin{equation}
\varepsilon_0\varepsilon_S E_n^{\rm slot}=\varepsilon_0\varepsilon_H E_n^{\rm rail}.
\end{equation}
Dividing by $\varepsilon_0\varepsilon_S E_n^{\rm rail}$ gives (\ref{main}). For non-magnetic media $\varepsilon=n^2$, which gives the form with indices. $\square$

\paragraph{Proof of (ii).} The time average of the squared field is $\tfrac12|\mathbf E|^2$, where $\mathbf E$ is the complex amplitude. Write $E$ for $|E_n^{\rm slot}|$. By (i) and Lemma 2,
\begin{align}
|\mathbf E^{\rm slot}|^2&=E^2+t^2E^2=E^2(1+t^2),\\
|\mathbf E^{\rm rail}|^2&=\frac{E^2}{r^2}+t^2E^2=\frac{E^2}{r^2}\,(1+r^2t^2).
\end{align}
The square root of their quotient is (\ref{R}). $\square$

\paragraph{Remark: polarization and energy.} In the slab model, a mode polarized along the wall has $E_n=0$ and no jump in its field. With rails of finite height, such a mode can have a normal component away from mid-height, and that component jumps by $r$. For the normal component, the squared field jumps by $r^2$. If the permittivities do not vary with frequency, its electric energy density is proportional to $\varepsilon|E_n|^2$ and jumps by $(\varepsilon_S/\varepsilon_H)r^2=r$.

\section{The slot mode and the narrow limit}

\paragraph{Lemma 3.} Let the mode have components $E_x$, $E_z=iF$ and $H_y$. Then
\begin{equation}
(\varepsilon E_x)'=\beta\varepsilon F,\qquad
F'=\frac{\beta^2-k_0^2\varepsilon}{\beta}\,E_x ,
\label{ode}
\end{equation}
where the prime means $d/dx$.

\emph{Proof.} The divergence condition is $(\varepsilon E_x)'+i\beta\varepsilon(iF)=0$, which is the first equation. The $y$ component of Faraday's law is
\begin{equation}
i\beta E_x-iF'=i\omega\mu_0H_y
\quad\Rightarrow\quad \beta E_x-F'=\omega\mu_0H_y .
\end{equation}
The $x$ component of Amp\`ere's law is $-i\beta H_y=-i\omega\varepsilon_0\varepsilon E_x$, so
\begin{equation}
H_y=\frac{\omega\varepsilon_0\varepsilon}{\beta}E_x .
\label{hy}
\end{equation}
Inserting this and using $\omega^2\mu_0\varepsilon_0=k_0^2$ gives $\beta E_x-F'=k_0^2\varepsilon E_x/\beta$, which is the second equation. $\square$

Equations (\ref{ode}) also hold where $\varepsilon$ varies smoothly with $x$. Integrating the first across a wall of thickness $\delta$ shows that $\varepsilon E_x$ changes by $\beta\int\varepsilon F\,dx$, which is of order $\delta$. The sharp-wall result is thus the limit of a graded wall.

\paragraph{Lemma 4.} In the slot, the mode with even $E_x$ has, with $\kappa^2=\beta^2-k_0^2\varepsilon_S$,
\begin{equation}
E_x=E_0\cosh\kappa x,\quad F=\frac{\kappa}{\beta}E_0\sinh\kappa x,
\quad t=\frac{\kappa}{\beta}\tanh\kappa a .
\label{t}
\end{equation}

\emph{Proof.} For constant $\varepsilon$, (\ref{ode}) becomes $E_x'=\beta F$ and $F'=\kappa^2E_x/\beta$. Differentiating the first gives $E_x''=\kappa^2E_x$, whose even solution is the hyperbolic cosine. Then $F=E_x'/\beta$ gives the second expression, and $t=F(a)/E_x(a)$ the third. $\square$

\paragraph{Lemma 5.} With $q^2=k_0^2\varepsilon_H-\beta^2$, the fundamental mode obeys
\begin{equation}
qw=\arctan\frac{\varepsilon_H\kappa\tanh\kappa a}{\varepsilon_Sq}
+\arctan\frac{\varepsilon_H\kappa}{\varepsilon_Sq},
\label{disp}
\end{equation}
and this has one solution with $n_S<n_{\rm eff}<n_H$ for every $a>0$.

\emph{Proof.} By (\ref{hy}), $H_y\propto\varepsilon E_x$, which is continuous by Lemma 1. Inside each medium $F=E_x'/\beta\propto H_y'/\varepsilon$, so Lemma 2 makes $H_y'/\varepsilon$ continuous. In the rail write $H_y=C\cos[q(x-a)-\phi]$. Equating $H_y'/(\varepsilon H_y)$ on the two sides of $x=a$ gives
\begin{equation}
\frac{\kappa\tanh\kappa a}{\varepsilon_S}=\frac{q\tan\phi}{\varepsilon_H}.
\end{equation}
In the cladding $H_y\propto e^{-\kappa(x-a-w)}$, since it has the slot permittivity. At $x=a+w$,
\begin{equation}
-\frac{q\tan(qw-\phi)}{\varepsilon_H}=-\frac{\kappa}{\varepsilon_S}.
\end{equation}
Solving for $\phi$ and $qw-\phi$ on the lowest branch and adding gives (\ref{disp}). As $\beta$ rises from $k_0n_S$ to $k_0n_H$, the left side falls from a positive value to zero, while the right side rises from zero to $\pi$. They cross once. $\square$

\paragraph{Proof of (iii).} Since $\tanh y\le y$ for $y\ge0$,
\begin{equation}
t\le\frac{\kappa^2a}{\beta}
=\left(\beta-\frac{k_0^2\varepsilon_S}{\beta}\right)a
<\frac{\varepsilon_H-\varepsilon_S}{n_H}\,k_0a .
\label{bound}
\end{equation}
The last step holds because the bracket increases with $\beta$ and $\beta<k_0n_H$. Hence $t\to0$ as $a\to0$, and (\ref{R}) gives $R\to r$. $\square$

\paragraph{Remark: two meanings of narrow.} The normal field is nearly uniform across the slot when $\kappa a\ll1$, because its wall-to-centre ratio is $\cosh\kappa a\simeq1+\tfrac12\kappa^2a^2$. The total field has nearly the ratio $r$ when $rt\ll1$. Expanding numerator and denominator of (\ref{R}) to order $t^2$ gives
\begin{equation}
R\simeq r\left[1-\tfrac12(r^2-1)t^2\right]\qquad(rt\ll1).
\label{small}
\end{equation}
At high contrast the factor $r^2-1$ is large, so this condition can fail while the slot field is still nearly uniform.

\paragraph{Remark: the wide slot.} For $\kappa a\gg1$, $\tanh\kappa a\to1$ and $t\to\kappa/\beta<1$. The normal ratio is still $r$, while $R$ tends to the smaller value obtained by putting $t=\kappa/\beta$ in (\ref{R}).

\section{Silicon rails in silica}

Take a wavelength of 1550 nm, rough indices 3.48 for silicon and 1.444 for silica, a 60 nm slot and rails 220 nm wide. Then
\begin{equation}
r=\frac{3.48^2}{1.444^2}=\frac{12.1104}{2.0851}=5.81 .
\end{equation}
The squared normal field jumps by $r^2=33.7$.

For infinitely high rails, (\ref{disp}) gives $n_{\rm eff}=2.457$, $\beta=0.009959\ \mathrm{nm^{-1}}$ and $\kappa=0.008057\ \mathrm{nm^{-1}}$. With $a=30$ nm, $\kappa a=0.2417$ and $\cosh\kappa a=1.029$: the normal field at the wall exceeds that at the centre by 3\%. However,
\begin{align}
t&=\frac{0.008057}{0.009959}\tanh(0.2417)=0.192,\qquad rt=1.114,\\
R&=5.81\sqrt{\frac{1+0.192^2}{1+1.114^2}}=3.95 .
\end{align}
On the rail side the longitudinal field is larger than the normal one. The factor $i$ in $E_z=iF$ puts the two a quarter period apart. When $E_x$ peaks, $E_z$ is zero and the total fields have ratio 5.81; a quarter period later only $E_z$ remains and the ratio is 1. The rms value 3.95 lies between.

A numerical solution that does not assume Lemma 1 gives the same result. The equation $\nabla\times\nabla\times\mathbf E=k^2\varepsilon\mathbf E$ was diagonalized at the above $\beta$ on 1 nm cells, with $E_x$ free to take any value in each cell. It returned $k/k_0=0.999996$, a normal ratio of 5.8075 and $R=3.950$.

With rail width and wavelength held fixed, the slab model gives:
\begin{center}
\begin{tabular}{rcccc}
slot (nm) & $n_{\rm eff}$ & $\cosh\kappa a$ & $rt$ & $R$\\
1 & 3.039 & 1.000 & 0.028 & 5.81\\
10 & 2.854 & 1.001 & 0.250 & 5.64\\
30 & 2.629 & 1.009 & 0.645 & 4.91\\
60 & 2.457 & 1.029 & 1.114 & 3.95\\
100 & 2.332 & 1.070 & 1.619 & 3.17
\end{tabular}
\end{center}
The total ratio is already 5\% below $r$ at a slot width of 13.9 nm. The 1 nm row illustrates the mathematical limit and is not a proposed device. At 10 nm, (\ref{small}) gives $5.81\,[1-\tfrac12(0.250)^2(32.73/33.73)]=5.63$, close to the full value 5.64.

\section{Finite rails and real walls}

The slab example assumed infinitely high rails. A full-vector calculation with rails 220 nm high, on 10 nm cells in a closed box, gives $n_{\rm eff}=1.83$ instead of 2.46. At mid-height the normal ratio is 5.76, which is 0.8\% below $r$; part (i) holds exactly for any rail height, so this difference is an error of the numerical solution. The total ratio rises from 3.95 to about 4.7.

For 1 mW of guided power, the peak normal field at mid-height is about 45 kV/cm on the slot side of the wall and about 8 kV/cm on the rail side. The slot value is about 0.5\% of 10 MV/cm, a rough static breakdown field of thin silica films. At optical frequency this comparison only gives a sense of scale; it does not set a power limit for the waveguide.

\paragraph{Graded wall.} Suppose the permittivity rises smoothly and symmetrically over 1 nm, so that its mean is $(12.11+2.09)/2=7.10$. By (\ref{ode}), the relative growth of $\varepsilon E_x$ towards the rail is, to first order in $\delta$,
\begin{equation}
\beta t\,\frac{\bar\varepsilon}{\varepsilon_S}\,\delta
=0.009959\times0.192\times\frac{7.10}{2.09}\times1=0.0065 .
\end{equation}
The ratio of the normal fields at the two edges of the layer is lower than $r$ by this amount. Only the mean permittivity enters, and a sharp wall at the middle of the same interval has the same mean. To first order the figure therefore comes from comparing points a distance $\delta$ apart, not from the grading itself. Integration of (\ref{ode}) gives a change of $-0.650\%$ for 1 nm and $-0.325\%$ for 0.5 nm, proportional to thickness as expected.

\paragraph{Tilted wall.} Let the wall lean by $\theta=5^\circ$ while the slot field is assumed to stay horizontal. Its normal part $\cos\theta$ is divided by $r$ in the rail and its tangential part $\sin\theta$ is unchanged, so the ratio of these transverse fields is
\begin{equation}
\left[\frac{\cos^2\theta}{r^2}+\sin^2\theta\right]^{-1/2}=5.20 ,
\end{equation}
about 10\% below $r$. This figure rests on the assumed field direction. If the rail field were horizontal instead, the ratio would be $\sqrt{r^2\cos^2\theta+\sin^2\theta}=5.79$, only 0.4\% below $r$. The mode itself sets the direction, so neither figure is a prediction for a real waveguide. The component normal to the tilted wall has ratio $r$ in both cases.

\paragraph{Material changes.} Heating the silicon by 50 K, with a rough index slope of $1.8\times10^{-4}\ \mathrm{K^{-1}}$ and the silica index held fixed, raises $r$ by 0.5\%. Electrons at $10^{18}\ \mathrm{cm^{-3}}$, treated as a lossless free-electron gas of effective mass $0.26\,m_e$, lower it by 0.07\%. This model is crude: empirical fits for silicon at this wavelength give about 0.05\%.

\paragraph{Where the ratio fails.} At an ideally sharp corner there is no unique normal, and the fields need not stay finite, so the box argument does not apply. If a conducting sheet on the wall carries surface charge $\sigma_s$, the box encloses charge and
\begin{equation}
\varepsilon_0\varepsilon_HE_n^{\rm rail}-\varepsilon_0\varepsilon_SE_n^{\rm slot}=\sigma_s ,
\end{equation}
so the ratio is no longer set by the permittivities alone. In an anisotropic medium $D_n$ may also contain tangential fields. Continuity of $D_n$ then still holds, but (\ref{main}) does not follow from it. The numerical output below lists the computed values.

\section*{Numbers as computed}
\begin{verbatim}
wavelength = 1550 nm
rail index (rough, Si) = 3.48; slot/cladding index (rough, SiO2) = 1.444
slot width = 60 nm, rail width = 220 nm
eps_rail = 12.1104, eps_slot = 2.0851
normal-field ratio r = eps_rail/eps_slot = 5.8080
normal intensity |E_x|^2 ratio r^2 = 33.73
-- slab model (infinitely high rails)
n_eff = 2.4567, beta = 0.009959 1/nm
kappa = 0.008057 1/nm, kappa*a = 0.2417
wall/centre normal field cosh(kappa a) = 1.0294
t = |E_z/E_x| slot side = 0.1918, rail side r*t = 1.1141
total rms field ratio R = 3.9503
-- diagonalization, continuity of D not imposed
k/k0 = 0.999996, normal ratio = 5.8075, R = 3.9501
wall/centre normal field = 1.0293
-- slab model: slot width (nm), n_eff, cosh(kappa a), r*t, R
   1  3.0392  1.0000  0.0277  5.8058
  10  2.8538  1.0012  0.2497  5.6401
  30  2.6292  1.0089  0.6446  4.9117
  60  2.4567  1.0294  1.1141  3.9503
 100  2.3322  1.0697  1.6192  3.1682
slot width where R is 5% below r = 13.86 nm
-- rails 220 nm high, full-vector mode, 10 nm cells
n_eff = 1.829
group index (no material dispersion): energy/power 3.055, difference 3.059
mid-height: normal ratio = 5.759, total rms ratio = 4.655
50 nm above mid-height: normal ratio = 5.756, total = 4.575
guided power = 1 mW
peak normal field at wall, slot side = 45.17 kV/cm
peak normal field at wall, rail side = 7.84 kV/cm
-- neglected effects
graded wall 1 nm: change of r = -0.650 %, of E_z = 0.337 %
graded wall 0.5 nm: change of r = -0.325 %
wall tilt 5 deg, horizontal slot field: total ratio = 5.198
1e18 cm^-3 electrons (mass 0.26 m_e): change of r = -0.068 %
heating 50 K (dn/dT 1.8e-04 1/K, rough): change of r = 0.518 %
slot field / rough oxide breakdown field (10 MV/cm) = 4.52e-03
\end{verbatim}
